# Weak-coupling heat current through a two-level system and an oscillator: a numerical check

```python
"""Weak-coupling heat current through a system between bosonic baths L and R.

Results under test (current positive from L into the system):
  two-level:  J = hbar w0 GL GR (nL-nR) / (GL(1+2nL) + GR(1+2nR))
  oscillator: J = hbar w0 GL GR (nL-nR) / (GL + GR)
w0: angular transition frequency; GL, GR: zero-temperature decay rates into
the baths, G = 2 pi sum_k g_k^2 delta(w0-w_k); nL, nR: Bose occupations at w0.
Example: a flux qubit between two resistors seen through damped resonators.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.linalg import solve_continuous_lyapunov
from scipy.constants import hbar, k as kB, pi

# Rough, typical inputs of the device class
f0 = 4e9                    # qubit frequency, Hz
w0 = 2 * pi * f0
T_hot, T_cold = 0.300, 0.100    # K
GL, GR = 4e7, 2e7           # 1/s
Q = 10.0                    # resonator quality factor
kappa = w0 / Q              # resonator energy damping rate, 1/s
f_stray = 2e6               # direct resonator-resonator coupling, Hz
f12 = 16e9                  # second qubit transition, Hz
aW = 1e-18


def bose(w, T):
    return 1 / np.expm1(hbar * w / (kB * T))


def flow_tls(gl, gr, nl, nr):
    """Quanta per second, two-level formula."""
    return gl * gr * (nl - nr) / (gl * (1 + 2 * nl) + gr * (1 + 2 * nr))


def flow_ho(gl, gr, nl, nr):
    """Quanta per second, oscillator formula."""
    return gl * gr * (nl - nr) / (gl + gr)


def ladder(w, strength, gl, gr, Tl, Tr):
    """Current from L (W) and populations from the rate matrix of a ladder."""
    w, strength = np.asarray(w, float), np.asarray(strength, float)
    up_l = strength * gl * bose(w, Tl)
    dn_l = strength * gl * (1 + bose(w, Tl))
    up = up_l + strength * gr * bose(w, Tr)
    dn = dn_l + strength * gr * (1 + bose(w, Tr))
    d = len(w) + 1
    i = np.arange(d - 1)
    M = np.zeros((d, d))
    M[i + 1, i] += up
    M[i, i] -= up
    M[i, i + 1] += dn
    M[i + 1, i + 1] -= dn
    M /= up[0]
    M[0] = 1.0
    rhs = np.zeros(d)
    rhs[0] = 1.0
    p = np.linalg.solve(M, rhs)
    return np.sum(hbar * w * (up_l * p[:-1] - dn_l * p[1:])), p


def oscillator_ladder(d, Tl, Tr):
    """Oscillator cut after d levels; squared matrix elements 1, 2, ..."""
    return ladder(np.full(d - 1, w0), np.arange(1, d), GL, GR, Tl, Tr)


nL, nR = bose(w0, T_hot), bose(w0, T_cold)
J_tls = hbar * w0 * flow_tls(GL, GR, nL, nR)
J_ho = hbar * w0 * flow_ho(GL, GR, nL, nR)

# --- Transition rates from explicit bath modes (w0 = 1, G(w) = w) ---
temp_L = kB * T_hot / (hbar * w0)
temp_R = kB * T_cold / (hbar * w0)
modes = 8000
dw = 4.0 / modes
wk = (np.arange(modes) + 0.5) * dw
g2 = wk * dw / (2 * pi)
nk = 1 / np.expm1(wk / temp_L)


def probabilities(t):
    """First-order up and down probabilities, counter-rotating part kept."""
    near = t**2 * np.sinc((wk - 1) * t / (2 * pi))**2
    far = t**2 * np.sinc((wk + 1) * t / (2 * pi))**2
    return np.array([np.sum(g2 * (nk * near + (nk + 1) * far)),
                     np.sum(g2 * ((nk + 1) * near + nk * far))])


slope_up, slope_dn = (probabilities(600.0) - probabilities(200.0)) / 400.0
assert abs(slope_up / nL - 1) < 0.01
assert abs(slope_dn / (1 + nL) - 1) < 0.01

# --- Rate matrices against the formulas, and the population difference ---
J2, p2 = oscillator_ladder(2, T_hot, T_cold)
J_many, p_many = oscillator_ladder(90, T_hot, T_cold)
nbar = np.arange(90) @ p_many
assert abs(J2 / J_tls - 1) < 1e-9
assert abs(J_many / J_ho - 1) < 1e-7
assert abs(J2 / J_many - (p2[0] - p2[1])) < 1e-7
assert abs(J2 / J_many - 1 / (1 + 2 * nbar)) < 1e-7

# --- Temperature sweep, limit of a very hot bath ---
sweep = []
for T in (0.3, 1.0, 3.0):
    n = bose(w0, T)
    a = hbar * w0 * flow_tls(GL, GR, n, nR)
    b = hbar * w0 * flow_ho(GL, GR, n, nR)
    assert abs(oscillator_ladder(2, T, T_cold)[0] / a - 1) < 1e-8
    levels = int(40 * (n + 1))
    assert abs(oscillator_ladder(levels, T, T_cold)[0] / b - 1) < 1e-5
    sweep.append((T, n, a, b))
J_limit = hbar * w0 * GR / 2
assert abs(oscillator_ladder(2, 1e5, T_cold)[0] / J_limit - 1) < 1e-4
T_a, T_b = 0.050, 0.030
low_ratio = (oscillator_ladder(2, T_a, T_b)[0]
             / oscillator_ladder(60, T_a, T_b)[0])
assert 0.9 < low_ratio < 1

# --- Oscillator with microscopic baths: energy lost by L, gained by R ---
gl, gr = 0.012, 0.006       # decay rates in units of w0
m = 500
dw = 2.5 / m
wb = (np.arange(m) + 0.5) * dw
freq = np.concatenate([[1.0], wb, wb])
coupling = np.concatenate([
    2 * np.sqrt(g * wb * dw / (2 * pi)) * np.sqrt(wb) for g in (gl, gr)])
K = np.diag(freq**2)
K[0, 1:] = K[1:, 0] = coupling
K[0, 0] += np.sum(coupling**2 / freq[1:]**2)    # cancels the static shift
eig, U = np.linalg.eigh(K)
assert eig[0] > 0
W = np.sqrt(eig)
occ = np.concatenate([[(gl * nL + gr * nR) / (gl + gr)],
                      1 / np.expm1(wb / temp_L), 1 / np.expm1(wb / temp_R)])
X0, P0 = (occ + 0.5) / freq, (occ + 0.5) * freq


def bath_energies(t):
    C = (U * np.cos(W * t)) @ U.T
    S = (U * (np.sin(W * t) / W)) @ U.T
    D = (U * (np.sin(W * t) * W)) @ U.T
    x2 = C**2 @ X0 + S**2 @ P0
    q2 = D**2 @ X0 + C**2 @ P0
    e = 0.5 * (q2 + freq**2 * x2)
    return np.array([e[1:m + 1].sum(), e[m + 1:].sum()])


change = (bath_energies(1000.0) - bath_energies(500.0)) / 500.0
J_chain = 0.5 * (change[1] - change[0])
chain_ratio = J_chain / flow_ho(gl, gr, nL, nR)
# tolerance: corrections of order (decay rate / w0) are physical here
assert abs(chain_ratio - 1) < 0.04


# --- Qubit with two damped resonators, full density matrix ---
def lowering(d):
    return sp.diags(np.sqrt(np.arange(1, d)), 1)


def qubit_junction(g_hot, g_cold, stray=0.0):
    """Quanta per second leaving the hot resonator in the steady state.

    Couplings follow from g = 4 c^2 / kappa; stray is an angular frequency.
    """
    dims = (18, 2, 7)       # hot resonator, qubit, cold resonator
    ops = []
    for site in range(3):
        parts = [lowering(d) if j == site else sp.identity(d)
                 for j, d in enumerate(dims)]
        ops.append(sp.kron(sp.kron(parts[0], parts[1]), parts[2]).tocsr())
    ah, s, ac = ops
    c_hot = np.sqrt(g_hot / kappa) / 2      # in units of kappa
    c_cold = np.sqrt(g_cold / kappa) / 2
    H = c_hot * ah.T @ s + c_cold * ac.T @ s + stray / kappa * ah.T @ ac
    H = (H + H.T).tocsr()
    D = H.shape[0]
    one = sp.identity(D)
    L = -1j * (sp.kron(H, one) - sp.kron(one, H.T))
    for a, n in ((ah, nL), (ac, nR)):
        for rate, c in ((1 + n, a), (n, a.T)):
            cc = c.T @ c
            L = L + rate * (sp.kron(c, c) - 0.5 * sp.kron(cc, one)
                            - 0.5 * sp.kron(one, cc.T))
    number = np.rint(sum((a.T @ a).diagonal() for a in ops)).astype(int)
    keep = np.flatnonzero(np.equal.outer(number, number).ravel())
    L = L.tocsr()[keep][:, keep].tolil()
    L[0, :] = (keep // D == keep % D).astype(complex)   # unit trace
    rhs = np.zeros(len(keep), complex)
    rhs[0] = 1.0
    rho = spsolve(L.tocsc(), rhs)
    n_hot = ah.T @ ah
    comm = (H @ n_hot - n_hot @ H).toarray()
    return kappa * (-1j * (comm.T.ravel()[keep] @ rho)).real


def oscillator_junction(g_hot, g_cold):
    """The same junction with an oscillator in the place of the qubit."""
    c = np.sqrt(np.array([g_hot, g_cold]) / kappa) / 2
    H = np.array([[0, c[0], 0], [c[0], 0, c[1]], [0, c[1], 0]])
    A = -1j * H - 0.5 * np.diag([1.0, 0.0, 1.0])
    N = solve_continuous_lyapunov(A, -np.diag([nL, 0, nR]).astype(complex))
    return kappa * (nL - N[0, 0].real)


flow_weak = flow_tls(GL, GR, nL, nR)
flow_full = qubit_junction(GL, GR)
deviation = flow_full / flow_weak - 1
dev4 = qubit_junction(GL / 4, GR / 4) / (flow_weak / 4) - 1
dev16 = qubit_junction(GL / 16, GR / 16) / (flow_weak / 16) - 1
assert abs(dev16) < 0.02
# linear extrapolation to zero coupling; rest: curvature, finite basis
assert abs((4 * dev16 - dev4) / 3) < 0.005

# Reversed bias is the same as exchanged contacts. At Gammas / 16 the cut of the
# resonator levels makes up about 0.05 (forward) and 0.1 (reversed) percentage
# points of the printed deviations.
flow_rev = flow_tls(GL, GR, nR, nL)
rev16 = qubit_junction(GR / 16, GL / 16) / (-flow_rev / 16) - 1
assert abs(rev16) < 0.02
rectification = -flow_rev / flow_weak

ho_weak = flow_ho(GL, GR, nL, nR)
ho_dev = oscillator_junction(GL, GR) / ho_weak - 1
ho_dev16 = oscillator_junction(GL / 16, GR / 16) / (ho_weak / 16) - 1
assert abs(ho_dev16) < 0.01
ho_rect = oscillator_junction(GR, GL) / oscillator_junction(GL, GR)
assert abs(ho_rect - 1) < 1e-6

# --- Further neglected effects ---
stray_change = qubit_junction(GL, GR, 2 * pi * f_stray) / flow_full - 1
# Squared matrix elements 1, 2 are those of an oscillator. In a single-junction
# flux qubit with f12 = 4 f0 the second is near 0.55, and the three-level excess
# without filter is then about 56 %.
gaps = 2 * pi * np.array([f0, f12])
x = gaps / w0
filtered = x / (1 + Q**2 * (x - 1 / x)**2)
J3f, p3f = ladder(gaps, [1, 2], GL * filtered, GR * filtered, T_hot, T_cold)
J3u, p3u = ladder(gaps, [1, 2], GL * x, GR * x, T_hot, T_cold)
width = (GL * (1 + 2 * nL) + GR * (1 + 2 * nR))

print(f"qubit frequency: {f0/1e9:.1f} GHz")
print(f"hot (L), cold (R) bath: {T_hot*1e3:.0f}, {T_cold*1e3:.0f} mK")
print(f"Gamma_L, Gamma_R: {GL:.1e}, {GR:.1e} 1/s")
print(f"quantum hbar*w0: {hbar*w0:.4e} J")
print(f"occupations n_L, n_R: {nL:.4f}, {nR:.4f}")
print(f"two-level populations p0, p1: {p2[0]:.4f}, {p2[1]:.4f}")
print(f"oscillator mean occupation nbar: {nbar:.4f}")
print(f"two-level denominator: {width:.4e} 1/s")
print(f"oscillator denominator: {GL+GR:.4e} 1/s")
print(f"two-level flow: {flow_weak:.4e} quanta/s")
print(f"oscillator flow: {ho_weak:.4e} quanta/s")
print(f"J two-level: {J_tls/aW:.3f} aW = {J_tls:.3e} W")
print(f"J oscillator: {J_ho/aW:.3f} aW = {J_ho:.3e} W")
print(f"ratio two-level/oscillator: {J_tls/J_ho:.4f}")
for d in (2, 3, 5, 10, 20):
    Jd = oscillator_ladder(d, T_hot, T_cold)[0]
    print(f"ladder cut after {d} levels: {Jd/aW:.3f} aW")
for T, n, a, b in sweep:
    print(f"T_L {T*1e3:.0f} mK: n_L {n:.3f}, two-level {a/aW:.3f} aW, "
          f"oscillator {b/aW:.3f} aW")
print(f"two-level limit for T_L to infinity: {J_limit/aW:.3f} aW")
print(f"ratio at {T_a*1e3:.0f}/{T_b*1e3:.0f} mK: {low_ratio:.4f}")
print(f"reversed two-level current: {hbar*w0*flow_rev/aW:.3f} aW")
print(f"two-level |reversed/forward|: {rectification:.4f}")
print(f"oscillator |reversed/forward|, resonator model: {ho_rect:.6f}")
print(f"mode sum, up rate / (Gamma n): {slope_up/nL:.5f}")
print(f"mode sum, down rate / (Gamma (1+n)): {slope_dn/(1+nL):.5f}")
print(f"microscopic baths, decay rates / w0: {gl:.3f}, {gr:.3f}")
print(f"microscopic baths, oscillator J / formula: {chain_ratio:.4f}")
print(f"resonator quality factor: {Q:.0f}, damping {kappa:.3e} 1/s")
c_MHz = np.sqrt(np.array([GL, GR]) * kappa) / 2 / (2 * pi) / 1e6
print(f"qubit-resonator couplings L, R: {c_MHz[0]:.2f}, {c_MHz[1]:.2f} MHz")
print(f"two-level denominator / resonator damping: {width/kappa:.4f}")
print(f"finite coupling, two-level: {100*deviation:+.2f} %")
print(f"same, Gammas / 4: {100*dev4:+.2f} %")
print(f"same, Gammas / 16: {100*dev16:+.2f} %")
print(f"same, Gammas / 16, reversed bias: {100*rev16:+.2f} %")
print(f"finite coupling, oscillator: {100*ho_dev:+.2f} %")
print(f"stray coupling {f_stray/1e6:.0f} MHz: {100*stray_change:+.2f} %")
print(f"second transition: {f12/1e9:.0f} GHz")
print(f"third level, oscillator matrix elements, with filter: {100*(J3f/J_tls-1):+.3f} %")
print(f"third level, oscillator matrix elements, no filter: {100*(J3u/J_tls-1):+.2f} %")
print(f"third-level population, with filter: {p3f[2]:.5f}")
print("OK")
```

Output:

```
qubit frequency: 4.0 GHz
hot (L), cold (R) bath: 300, 100 mK
Gamma_L, Gamma_R: 4.0e+07, 2.0e+07 1/s
quantum hbar*w0: 2.6504e-24 J
occupations n_L, n_R: 1.1157, 0.1719
two-level populations p0, p1: 0.6921, 0.3079
oscillator mean occupation nbar: 0.8011
two-level denominator: 1.5613e+08 1/s
oscillator denominator: 6.0000e+07 1/s
two-level flow: 4.8362e+06 quanta/s
oscillator flow: 1.2585e+07 quanta/s
J two-level: 12.818 aW = 1.282e-17 W
J oscillator: 33.355 aW = 3.336e-17 W
ratio two-level/oscillator: 0.3843
ladder cut after 2 levels: 12.818 aW
ladder cut after 3 levels: 21.304 aW
ladder cut after 5 levels: 29.667 aW
ladder cut after 10 levels: 33.229 aW
ladder cut after 20 levels: 33.355 aW
T_L 300 mK: n_L 1.116, two-level 12.818 aW, oscillator 33.355 aW
T_L 1000 mK: n_L 4.725, two-level 21.701 aW, oscillator 160.909 aW
T_L 3000 mK: n_L 15.133, two-level 24.832 aW, oscillator 528.705 aW
two-level limit for T_L to infinity: 26.504 aW
ratio at 50/30 mK: 0.9705
reversed two-level current: -16.906 aW
two-level |reversed/forward|: 1.3189
oscillator |reversed/forward|, resonator model: 1.000000
mode sum, up rate / (Gamma n): 1.00000
mode sum, down rate / (Gamma (1+n)): 1.00000
microscopic baths, decay rates / w0: 0.012, 0.006
microscopic baths, oscillator J / formula: 0.9977
resonator quality factor: 10, damping 2.513e+09 1/s
qubit-resonator couplings L, R: 25.23, 17.84 MHz
two-level denominator / resonator damping: 0.0621
finite coupling, two-level: -2.99 %
same, Gammas / 4: -0.82 %
same, Gammas / 16: -0.25 %
same, Gammas / 16, reversed bias: -0.25 %
finite coupling, oscillator: -1.18 %
stray coupling 2 MHz: +2.47 %
second transition: 16 GHz
third level, oscillator matrix elements, with filter: -1.457 %
third level, oscillator matrix elements, no filter: +209.33 %
third-level population, with filter: 0.01607
OK
```
